# Stopband and penetration depth of a surface-wave reflector grating

A periodic row of strips reflects a surface acoustic wave strongly when the partial reflections add in phase. Let each strip reflect an amplitude of magnitude $r$, and let the period $p$ be half a wavelength at the centre frequency $f_0$. For small $r$, the results derived below are

$$
|\Gamma_N(f_0)|\simeq\tanh(Nr),\qquad \frac{\Delta f}{f_0}\simeq\frac{2r}{\pi},\qquad \ell=\frac{p}{2r}.
$$

Here $\Gamma_N$ is the amplitude reflection coefficient of $N$ strips, $\Delta f$ is the full width of the stopband, and $\ell$ is the penetration depth of a long grating. The derivation first treats the discrete grating at arbitrary $0<r<1$ and then takes $r$ small.

## Premises and conventions

1. One surface-wave mode travels along $x$, normal to the strips, with straight wavefronts. The strips scatter it into no other mode.
2. The time factor is $e^{-i\omega t}$, so a forward wave has the form $e^{ikx}$ with $k>0$. Amplitudes are normalised so that their squared magnitudes are powers.
3. The grating consists of $N$ identical cells of length $p$. Each cell contains one strip at its centre and is lossless, reciprocal and mirror symmetric. Neighbouring cells interact through the travelling mode alone.
4. The reflection magnitude $r$ of a cell is constant over the frequencies considered. The transmission phase of a cell is $\theta=\omega p/v$, with a constant effective velocity $v$ that includes the mean slowing or speeding of the wave by the strips.
5. No wave enters from the far side, and the two ends of the grating add no reflection of their own.

The cell edges lie at $x=np$, with $n=0,1,\dots,N$. At edge $n$ the forward amplitude is $a_n$ and the backward amplitude is $b_n$.

## Scattering by one cell

Reciprocity gives the same transmission coefficient $\tau$ in both directions. Mirror symmetry gives the same reflection coefficient $\rho$ from both sides, when both are referred to the cell edges. Hence

$$
b_n=\rho a_n+\tau b_{n+1},\qquad a_{n+1}=\tau a_n+\rho b_{n+1}.
$$

Losslessness requires equal incoming and outgoing power for every pair of incoming amplitudes. The scattering matrix is therefore unitary, which gives

$$
|\rho|^2+|\tau|^2=1,\qquad \rho^*\tau+\tau^*\rho=0.
$$

The second condition says that $\rho^*\tau$ is imaginary, so $\rho$ and $\tau$ differ in phase by a quarter cycle. With $T=\sqrt{1-r^2}$ and a sign $\sigma=\pm1$ fixed by the strip,

$$
\tau=T e^{i\theta},\qquad \rho=i\sigma r e^{i\theta}.
$$

## Transfer matrix and stopband

The second scattering relation gives $a_n=(a_{n+1}-\rho b_{n+1})/\tau$. Inserting this into the first gives

$$
b_n=\frac{\rho}{\tau}a_{n+1}+\left(\tau-\frac{\rho^2}{\tau}\right)b_{n+1}.
$$

Since $\rho/\tau=i\sigma r/T$ and $\tau-\rho^2/\tau=e^{i\theta}(T+r^2/T)=e^{i\theta}/T$, the two relations become

$$
\begin{pmatrix}a_n\\ b_n\end{pmatrix}
=M\begin{pmatrix}a_{n+1}\\ b_{n+1}\end{pmatrix},\qquad
M=\frac1T\begin{pmatrix}e^{-i\theta}&-i\sigma r\\ i\sigma r&e^{i\theta}\end{pmatrix}.
$$

The first-order Bragg condition is $\theta=\pi$: the round trip between neighbouring strips then has phase $2\pi$. It gives

$$
f_0=\frac{v}{2p},\qquad p=\frac{\lambda_0}{2},\qquad \lambda_0=\frac{v}{f_0}.
$$

Measure the detuning by

$$
\delta=\theta-\pi=\pi\,\frac{f-f_0}{f_0}.
$$

Because $e^{\pm i\theta}=-e^{\pm i\delta}$, the transfer matrix is $M=-K$ with

$$
K=\frac1T\begin{pmatrix}e^{-i\delta}&i\sigma r\\ -i\sigma r&e^{i\delta}\end{pmatrix},\qquad \det K=\frac{1-r^2}{T^2}=1.
$$

The eigenvalues of $K$ have product 1, so they may be written $e^{\gamma}$ and $e^{-\gamma}$. Their sum is the trace, and hence

$$
\cosh\gamma=\frac{\cos\delta}{\sqrt{1-r^2}}.
$$

Consider $|\delta|<\pi/2$. If $\cos\delta<T$, then $\gamma$ is imaginary and the Bloch waves of the infinite grating keep their magnitude from cell to cell. If $\cos\delta>T$, then $\gamma$ is real and they grow or decay. The stopband is this second range. Squaring $\cos\delta>T$ turns it into

$$
|\sin\delta|<r,\qquad\text{or}\qquad |\delta|<\arcsin r.
$$

The full width in $\delta$ is $2\arcsin r$. Since $\delta=\pi(f-f_0)/f_0$,

$$
\boxed{\frac{\Delta f}{f_0}=\frac{2}{\pi}\arcsin r\simeq\frac{2r}{\pi}}
$$

where the last form is the leading term for small $r$.

## Reflection by N strips

The Cayley–Hamilton theorem gives $K^2=2\cosh\gamma\,K-I$, where $I$ is the unit matrix. Define $U_N=\sinh(N\gamma)/\sinh\gamma$. Then

$$
K^N=U_NK-U_{N-1}I.
$$

This holds for $N=1$, because $U_1=1$ and $U_0=0$. If it holds for some $N$, multiplication by $K$ gives

$$
K^{N+1}=(2\cosh\gamma\,U_N-U_{N-1})K-U_NI.
$$

The addition theorem $\sinh[(N+1)\gamma]+\sinh[(N-1)\gamma]=2\cosh\gamma\sinh(N\gamma)$ identifies the bracket as $U_{N+1}$, which completes the induction. At $\gamma=0$ the formula is understood as its limit, $U_N=N$.

With $b_N=0$, the reflection coefficient $\Gamma_N=b_0/a_0$ is the ratio of the two elements in the first column of $M^N$. The factor $(-1)^N$ cancels, leaving

$$
\Gamma_N=\frac{-i\sigma r\,U_N}{e^{-i\delta}U_N-T\,U_{N-1}}.
$$

Multiply numerator and denominator by $\sinh\gamma$, and expand $\sinh[(N-1)\gamma]=\sinh(N\gamma)\cosh\gamma-\cosh(N\gamma)\sinh\gamma$. Since $T\cosh\gamma=\cos\delta$, the denominator becomes

$$
(e^{-i\delta}-\cos\delta)\sinh(N\gamma)+T\sinh\gamma\cosh(N\gamma).
$$

Define $s=T\sinh\gamma$. Its square is $s^2=\cos^2\delta-T^2=r^2-\sin^2\delta$, and in the stopband $s$ and $\gamma$ are taken positive. Therefore

$$
\Gamma_N=\frac{-i\sigma r\sinh(N\gamma)}{s\cosh(N\gamma)-i\sin\delta\,\sinh(N\gamma)}.
$$

For $N=1$ the denominator divided by $\sinh\gamma$ is $\cos\delta-i\sin\delta$, after use of $s/\sinh\gamma=T$ and $T\cosh\gamma=\cos\delta$. The result is $-i\sigma r e^{i\delta}=i\sigma r e^{i\theta}$, which is the coefficient $\rho$ of a single cell.

### The Bragg frequency

At $\delta=0$ one has $s=r$, $\cosh\gamma_0=1/T$ and $\sinh\gamma_0=r/T$. Thus $\tanh\gamma_0=r$, and

$$
\boxed{|\Gamma_N(f_0)|=\tanh(N\gamma_0),\qquad \gamma_0=\operatorname{artanh}r}
$$

To replace $\gamma_0$ by $r$, use the series $\operatorname{artanh}r-r=r^3/3+r^5/5+\cdots$. Comparison with a geometric series gives

$$
0<\operatorname{artanh}r-r<\frac{r^3}{3(1-r^2)}.
$$

The slope of $\tanh x$ is $1/\cosh^2x$, which decreases for $x>0$. The mean value theorem then gives

$$
0<\tanh(N\gamma_0)-\tanh(Nr)<\frac{r^2}{3(1-r^2)}\,\frac{Nr}{\cosh^2(Nr)}\le\frac{r^2}{6(1-r^2)}.
$$

The last step uses $\cosh^2x=1+\sinh^2x\ge1+x^2$ and $x/(1+x^2)\le1/2$. The bound does not contain $N$, so $|\Gamma_N(f_0)|\simeq\tanh(Nr)$ holds for small $r$ at every grating length.

### Finite length and the stopband

The identity $s^2+\sin^2\delta=r^2$ simplifies the power reflection to

$$
|\Gamma_N|^2=\frac{r^2\sinh^2(N\gamma)}{s^2+r^2\sinh^2(N\gamma)}.
$$

At fixed detuning inside the stopband, $\gamma>0$ and $|\Gamma_N|$ tends to 1 as $N$ grows. At either edge, $\gamma\to0$ and $\sinh(N\gamma)/s\to N/T$, so

$$
|\Gamma_N|^2_{\text{edge}}=\frac{N^2r^2}{1-r^2+N^2r^2}.
$$

Outside the stopband, write $\gamma=i\beta$, with $\cos\beta=\cos\delta/T$. The numerator is then proportional to $\sin^2(N\beta)$. As $|\delta|$ increases from the edge, $\beta$ increases from zero. For $N\ge2$, the first reflection null therefore lies at $\beta=\pi/N$, where the detuning magnitude $\delta_1$ satisfies

$$
\sin^2\delta_1=1-T^2\cos^2\frac{\pi}{N}=r^2+(1-r^2)\sin^2\frac{\pi}{N}.
$$

For small $r$ and large $N$, this becomes $\delta_1\simeq\sqrt{r^2+(\pi/N)^2}$. The width between the first nulls approaches the stopband width when $Nr\gg\pi$. This is the sense in which a grating is long for its frequency response.

## Penetration depth

Two definitions must be distinguished. One replaces the grating by a plane mirror with the same reflection delay. The other measures the decay of power inside the grating.

### Depth of the equivalent mirror

Place a mirror with frequency-independent reflection phase at a distance $\ell_N$ behind the front edge $x=0$, in a medium with wave velocity $v$. Its reflection coefficient, referred to $x=0$, has the phase $\phi=\text{constant}+2\omega\ell_N/v$. Equating the slopes of the phases at the Bragg frequency defines

$$
\ell_N=\frac v2\left.\frac{d\phi}{d\omega}\right|_{\omega_0},\qquad \omega_0=2\pi f_0.
$$

In the stopband, the expression for $\Gamma_N$ gives

$$
\phi=\arg(-i\sigma)+\arctan\left[\frac{\sin\delta\,\tanh(N\gamma)}{s}\right].
$$

Both $\gamma$ and $s$ are even functions of $\delta$, so their first derivatives vanish at $\delta=0$. The slope comes from $\sin\delta$ and equals

$$
\left.\frac{d\phi}{d\delta}\right|_{0}=\frac{\tanh(N\gamma_0)}{r}.
$$

Since $d\delta/d\omega=p/v$,

$$
\boxed{\ell_N=\frac{p}{2r}\tanh(N\gamma_0)\longrightarrow\ell=\frac{p}{2r}\quad(N\to\infty)}
$$

For $N=1$, the formula gives $\ell_1=p/2$, the position of the strip at the centre of its cell. The limit $p/(2r)$ holds for every $0<r<1$ under the stated premises; it does not require small $r$.

The long-grating phase is also available across the whole stopband. Setting $\tanh(N\gamma)\to1$ gives

$$
\phi=\arg(-i\sigma)+\arcsin\frac{\sin\delta}{r}.
$$

The phase therefore rises by $\pi$ from the lower edge to the upper edge. Its slope is

$$
\frac{d\phi}{d\delta}=\frac{\cos\delta}{\sqrt{r^2-\sin^2\delta}},
$$

which equals $1/r$ at the centre and diverges at the edges. The depth $p/(2r)$ thus belongs to the Bragg frequency.

### Depth of power decay

In a semi-infinite grating, the field must decay with increasing $n$. The transfer matrix maps edge $n+1$ to edge $n$, so the required eigenvalue of $K$ is $e^{\gamma}$. At the Bragg frequency the amplitudes obey

$$
a_n=(-1)^n e^{-n\gamma_0}a_0,\qquad b_n=-i\sigma a_n.
$$

Substitution confirms the ratio: the first row of $K$ gives $(1+r)/T$, which equals $\cosh\gamma_0+\sinh\gamma_0=e^{\gamma_0}$. The sum of the forward and backward powers at the cell edges is therefore

$$
|a_n|^2+|b_n|^2=2|a_0|^2e^{-2n\gamma_0}.
$$

Its $1/e$ depth is

$$
\ell_P=\frac{p}{2\operatorname{artanh}r}\simeq\frac{p}{2r}.
$$

The power depth and the mirror depth agree to leading order in $r$. The amplitudes have twice this depth, $p/\operatorname{artanh}r\simeq p/r$, because power is quadratic in amplitude.

## Numerical illustration

Consider a model grating of aluminium strips on 128-degree lithium niobate with a Bragg frequency of 900 MHz and 200 strips. The effective velocity is assumed to be 3900 m/s, and the reflection magnitude per strip is assumed to be 0.02. The results below belong to this model.

The half-wave condition gives the period $p=v/(2f_0)$, or 2.167 µm. The whole grating has length $Np$, or 433 µm, and the product $Nr$ is 4. The derived formulas then give:

| Quantity | Formula | Value |
|---|---|---|
| Amplitude reflection at $f_0$ | $\tanh(N\operatorname{artanh}r)$ | 0.99933 |
| Power transmitted at $f_0$ | $1/\cosh^2(N\operatorname{artanh}r)$ | 0.134 % |
| Fractional stopband | $(2/\pi)\arcsin r$ | 1.27 % |
| Stopband width | $f_0(2/\pi)\arcsin r$ | 11.5 MHz |
| Amplitude reflection at a band edge | $Nr/\sqrt{1-r^2+N^2r^2}$ | 0.970 |
| Fractional width between first nulls | $2\delta_1/\pi$ | 1.62 % |
| Long-grating mirror depth | $p/(2r)$ | 54.2 µm |
| Mirror depth for the finite grating | $(p/2r)\tanh(N\operatorname{artanh}r)$ | 54.1 µm |
| Reflection delay at $f_0$ | $2\ell_N/v$ | 27.8 ns |

The small-reflection formula $\tanh(Nr)$ gives 0.99933 for the amplitude reflection, and $2r/\pi$ gives a fractional stopband of 1.27 %. The mirror depth corresponds to 25 periods and is shorter than the grating. The width between the first nulls exceeds the stopband width because the grating is finite, although its reflection at the Bragg frequency is already within 0.067 % of unity.